Sign change of surface dilatation above a buried quantum dot

**Problem**

A quantum dot is buried in a solid whose flat upper surface is free of traction. The solid fills z > 0, with z pointing downwards, and the centroid of the dot's volume lies at (0, 0, h). The solid is isotropic and linearly elastic, with shear modulus G, bulk modulus K and Poisson ratio ν, where −1 < ν < 1/2. The dot has the same elastic constants and a volume V. If it were cut free, it would expand by the strain e₀ in every direction. Its size is small compared with h, and r is the lateral distance from the point on the surface directly above it.

(a) Find the displacement of the surface to leading order in dot size over depth.

(b) The in-plane surface dilatation is D = e_rr + e_θθ, the fractional change of a small surface area. Show that it changes sign at r = √2 h. Does the full volume dilatation at the surface change sign at the same place?

(c) Explain the angle at which the sign changes. Find where D is most negative, and show that its integral over the surface vanishes.

(d) Take an InAs-like dot in GaAs, with these rough typical values: e₀ = 0.07, a lens (spherical cap) of base radius 10 nm and height 5 nm, h = 20 nm, and cubic elastic constants C₁₁ = 120, C₁₂ = 55, C₄₄ = 60 GPa. Find the dilatation profile and the change in elastic energy of a thin layer with the same misfit grown on this surface.

(e) How far do finite size, cubic anisotropy, neighbouring dots and a softer dot change the result?

**Solution**

**(a) The surface displacement**

Start with a spherical dot of radius a in an infinite body. The displacement is radial, so it has no curl, and equilibrium reduces to ∇(∇·u) = 0. Hence ∇·u is constant, and the radial solutions are u = αR and u = β/R², with R the distance from the centre. The solution must be finite at the centre and decay far away, so

u = eR inside, u = C/R² outside.

Continuity at R = a gives C = ea³. Inside, the elastic strain is the total strain e minus the stress-free strain e₀, so the radial stress is 3K(e − e₀). Outside, ∇·u = 0, so the radial stress is 2G du/dR = −4GC/R³, which is −4Ge at R = a. Equating the two stresses gives

e = e₀ · 3K/(3K + 4G).

With 3K = 2G(1 + ν)/(1 − 2ν), the denominator becomes

3K + 4G = 2G[(1 + ν) + 2(1 − 2ν)]/(1 − 2ν) = 6G(1 − ν)/(1 − 2ν),

so e = e₀(1 + ν)/[3(1 − ν)]. Since a³ = 3V/(4π),

C = (1 + ν)e₀V / [4π(1 − ν)].

The spherical shape is not essential here. With equal elastic constants, the misfit acts on the uniform solid as a stress source 3Ke₀ spread evenly over the dot. By linearity each volume element contributes in proportion to its volume, and far from the dot all elements sit at nearly the same distance. To leading order, therefore, only V matters.

Now add the free surface. Let R₁ be the distance from the dot and R₂ the distance from its mirror point (0, 0, −h), and define

φ₁ = 1/R₁, φ₂ = 1/R₂, ψ = ∂φ₂/∂z.

The infinite-body field is −C∇φ₁. Let k be the unit vector along z, and try

u = −C[∇φ₁ + a₁∇φ₂ + bW], W = z∇ψ − (3 − 4ν)kψ.

The added terms are regular in the solid, because the mirror point lies outside it. They must satisfy the Navier equation

(1 − 2ν)∇²u + ∇(∇·u) = 0.

The gradient of a harmonic function does so, since both terms vanish. For W, using ∇²ψ = 0,

∇²W = 2∇(∂ψ/∂z),
∇·W = ∂ψ/∂z − (3 − 4ν)∂ψ/∂z = −(2 − 4ν)∂ψ/∂z.

The left side of the Navier equation is then [2(1 − 2ν) − (2 − 4ν)]∇(∂ψ/∂z) = 0, as required.

The constants a₁ and b follow from the free surface. At z = 0 the functions φ₁ and φ₂ are equal, their first z-derivatives are opposite, and their second z-derivatives are equal. Subscripts after a comma denote derivatives.

Zero shear traction requires u_x,z + u_z,x = 0. The gradient terms contribute (−2 + 2a₁)ψ,x. From W come W_x,z = ψ,x and W_z,x = −(3 − 4ν)ψ,x, with sum −(2 − 4ν)ψ,x. Therefore

a₁ − 1 = b(1 − 2ν).

The y-component gives the same condition. Zero normal traction requires

u_z,z + [ν/(1 − 2ν)]∇·u = 0.

The gradient terms contribute (1 + a₁)ψ,z to u_z,z and nothing to ∇·u. At z = 0, both W_z,z and ∇·W equal −(2 − 4ν)ψ,z. Hence

1 + a₁ − b(2 − 4ν) − 2νb = 0, or 1 + a₁ = 2b(1 − ν).

Subtracting the shear condition from this gives 2 = b, and then a₁ = 3 − 4ν.

This solution is unique among decaying fields. The difference of two such solutions would have no source and no surface traction, hence no elastic energy. It would be a rigid motion, which decay at infinity excludes.

At the surface, write s = r² + h². There φ₁,x = φ₂,x = −x/s^(3/2), φ₁,z = h/s^(3/2) and φ₂,z = −h/s^(3/2). The lateral displacement is

u_x = −C(1 + a₁)φ₁,x = 4(1 − ν)C x/s^(3/2).

The vertical one is

u_z = −C[1 − (3 − 4ν) + 2(3 − 4ν)]h/s^(3/2) = −4(1 − ν)C h/s^(3/2).

The minus sign means upwards when e₀ > 0. The free surface has multiplied the infinite-body displacement by 4(1 − ν) in both components. With A = 4(1 − ν)C,

u_r = A r/(r² + h²)^(3/2), upward displacement = A h/(r² + h²)^(3/2),

A = (1 + ν)e₀V/π.

**(b) The sign change**

The displacement is axially symmetric, so e_rr = du_r/dr and e_θθ = u_r/r. Differentiation gives

e_rr = A[s^(−3/2) − 3r²s^(−5/2)] = A(h² − 2r²)/s^(5/2),

e_θθ = A/s^(3/2) = A(r² + h²)/s^(5/2).

Their sum is

D(r) = A(2h² − r²)/(r² + h²)^(5/2).

The denominator is positive, so for e₀ > 0 the surface is dilated where r² < 2h² and compressed where r² > 2h². The sign changes at

r = √2 h.

Neither ν nor the strength e₀V enters this radius. If e₀ < 0, both regions reverse sign and the radius stays put.

The two strains behave differently. The radial strain becomes compressive at r = h/√2, half the radius found above. The hoop strain stays tensile at every r, because every circle on the surface is pushed outwards. Between h/√2 and √2 h the hoop stretch outweighs the radial compression.

For the volume dilatation, zero normal stress gives (1 − ν)e_zz + νD = 0, so e_zz = −νD/(1 − ν) and

D + e_zz = [(1 − 2ν)/(1 − ν)] D.

The factor is positive for ν < 1/2, so the volume dilatation changes sign at the same radius.

**(c) Angle, minimum and surface integral**

In an infinite body the field C/R² has no volume dilatation outside the dot. On the plane where the surface would lie, the in-plane dilatation is therefore minus the vertical strain. If α is the angle between the vertical and the line from the dot, the vertical strain is C(1 − 3cos²α)/R³, which vanishes when cos²α = 1/3, or tan α = √2. This is α ≈ 54.7°. The free surface multiplies the surface displacement by a constant, so it leaves this angle unchanged. Since tan α = r/h, the sign change lies on a cone rising from the dot, and its radius grows in proportion to depth.

For the minimum, put t = r² and differentiate:

dD/dt = A s^(−7/2)[−(h² + t) − (5/2)(2h² − t)] = A s^(−7/2)(3t/2 − 6h²).

For A > 0 this is negative below t = 4h² and positive above it, so D is lowest at r = 2h. There

D(2h) = −2A/(5^(5/2)h³).

The central value is D(0) = 2A/h³, so the ratio is −5^(−5/2) ≈ −0.018. The compressed ring is wide but weak.

The total change of area inside radius r is

∫₀^r D 2πr′ dr′ = 2πr u_r = 2πA r²/(r² + h²)^(3/2),

because r′D = d(r′u_r)/dr′. At large r this falls as 2πA/r, so the integral over the whole surface is zero. A dilated centre must therefore be balanced by compression elsewhere. At r = √2 h the enclosed change reaches its greatest value, 4πA/(3√3 h), and the outer region cancels it.

**(d) Numbers for an InAs-like dot**

The isotropic model needs averaged constants. The Voigt average gives

K = (C₁₁ + 2C₁₂)/3 = 230/3 = 76.7 GPa,
G = (C₁₁ − C₁₂ + 3C₄₄)/5 = 245/5 = 49.0 GPa,
ν = (3K − 2G)/[2(3K + G)] = 132/558 = 0.237.

The volume of the cap is

V = π · 5 · (3 · 10² + 5²)/6 = 851 nm³,

and the surface strength is

A = 1.237 × 0.07 × 851/π = 23.4 nm³.

The surface directly above the dot rises by A/h² = 23.4/400 = 0.059 nm. The central dilatation is

D(0) = 2 × 23.4/8000 = 0.0059 = 0.59 %.

The profile in this model is:

r = 10 nm: D = 0.294 %
r = 20 nm: D = 0.052 %
r = 30 nm: D = −0.004 %
r = 40 nm: D = −0.0105 %
r = 60 nm: D = −0.0065 %

The crossing lies at √2 × 20 = 28.3 nm. If the same dot lies at 35 nm, the crossing moves to 49.5 nm, while the central dilatation falls by (20/35)³ to about 0.11 %.

Now let a thin layer with misfit e₀ grow coherently on this surface. Take it as isotropic with the same ν, and neglect its reaction on the solid below. Its in-plane elastic strains are e₁ = e_rr − e₀ and e₂ = e_θθ − e₀. With its upper face free, its energy density is proportional to

e₁² + e₂² + 2νe₁e₂.

Without the dot this is 2(1 + ν)e₀². The part linear in the dot's strain is −2(1 + ν)e₀D. The fractional energy change is therefore −D/e₀ to first order: the layer gains where the surface has already been stretched towards its own lattice spacing.

Above the dot the two surface strains are equal, each being D/2, and the full change is

(1 − D/(2e₀))² − 1 = (1 − 0.0419)² − 1 = −8.2 %.

At r = 2h it is +0.15 %. In this isotropic model the preferred place is thus directly above the buried dot, which gives an elastic bias towards vertical stacking. Cubic anisotropy can alter this, as part (e) shows. The sign change marks where, to first order, the bias turns from gain to cost. It does not mark a sharp edge of the attractive region, since most of the gain has gone well before it: at r = h, D has fallen to about 9 % of its central value.

**(e) What the point model leaves out**

The crossing is sensitive because the profile is shallow there. Differentiating D at r = √2 h gives

dD/dr = −2√2 A/(3^(5/2)h⁴),

which is −2.7 × 10⁻⁵ per nm, or −0.0027 % per nm. A disturbance of only 0.01 % can therefore move the crossing by several nanometres. The corrections below are computed one at a time, with the other settings held fixed; they should not simply be added.

*Finite size.* With equal elastic constants, the field of the lens is the sum of point fields over its volume. This sum puts the crossing at 29.6 nm instead of 28.3 nm and lowers the central dilatation from 0.59 % to 0.48 %. Because h is measured to the centroid, the first-order term in dot size cancels and the leading shift should grow as size squared. Lenses scaled to 0.4 and 0.1 of the original size, at fixed h, have shifts in the ratio 15.9, close to the expected 16. The base of this lens is as wide as the dot is deep, so the point model is only rough here: its central dilatation is about 22 % above the lens value.

*Cubic anisotropy.* The ratio 2C₄₄/(C₁₁ − C₁₂) is 120/65 = 1.85, whereas isotropy requires 1. For a (001) surface, the field of a point dot can be found by reciprocity. A surface force of one in-plane wavevector produces three displacement waves that decay with depth. Their amplitudes follow from the surface traction, and their volume dilatation at the dot, multiplied by (C₁₁ + 2C₁₂)e₀V, gives the surface response at that wavevector. Summing over wavevectors gives D.

As a test, the ratio was set to 1.0002. At six distances from 0 to 3h the result agreed with the isotropic formula within 0.023 % of the central value. This checks the method and its amplitude near isotropy, though not separately at 1.85.

For the GaAs-like constants the first crossing lies at 24.1 nm along [100] and 27.1 nm along [110]. The azimuthal average of D crosses zero at 25.7 nm. The amplitude changes more: the central dilatation is 0.28 %, less than half the isotropic value. By fourfold symmetry the two central strains are still equal, and a cubic (001) layer under equal biaxial strain has energy proportional to the strain squared. The energy gain above a point dot then becomes

1 − (1 − 0.00278/0.14)² ≈ 3.9 %,

instead of 8.2 %. At r = 2h the dilatation is −0.017 % along [100] and −0.032 % along [110], both stronger than the isotropic −0.0105 %. A dilated inner region and a compressed surround remain, but the factor √2 is a property of the isotropic model.

The peak also moves off the axis. At r = 10 nm the point dot gives D = 0.36 % along [100] and 0.38 % along [110], more than the 0.28 % directly above it. For a cubic (001) layer the first-order energy change is still −D/e₀, so in this point model the most favourable places lie beside the axis, not on it. A lens with a base radius of 10 nm smooths detail on this scale. Summing the cubic point field over the lens, as one combined case, gives a central dilatation of 0.34 % (a gain of about 4.8 %), so here finite size raises the central value, opposite to the isotropic case. The off-axis maximum shrinks to about 0.35 % near r = 5 to 7 nm, which leaves a nearly flat favourable region around the axis, and the crossings move to 26.3 nm along [100] and 28.2 nm along [110]. For this lens, anisotropy lowers the central dilatation by about 30 % (from 0.48 % to 0.34 %), not by more than half.

*Neighbouring dots.* Place equal dots in a square array of period 100 nm, which is 10¹⁰ dots per cm². In the isotropic point model the crossing along an array axis moves inwards to 23.6 nm. The slope shows why. At r = 28.3 nm the nearest neighbour is 71.7 nm away and contributes D ≈ −0.0045 %, which in a linear estimate shifts the crossing by 0.0045/0.0027 ≈ 1.7 nm. The profile steepens towards the dot, so the actual shift from this neighbour is somewhat smaller, about 1.4 nm. The other dots add to this. The formula for one dot thus needs a spacing much larger than h; five times h is not enough for a crossing accurate to a nanometre.

*A softer dot.* Let the dot have a bulk modulus K_d of roughly 58 GPa. For a sphere, the stress balance of part (a) then gives e = e₀ · 3K_d/(3K_d + 4G), and the amplitude falls by the factor

[174/(174 + 196)]/[230/(230 + 196)] = 0.87.

To leading order the crossing stays where it was. For a flat dot with different elastic constants, the equivalent source need not be equal in all directions, so the crossing may also move; that shift is not computed here.

**Comparison with real dots.** The chosen size, depth, misfit and density are rough values in the regime of InAs dots in GaAs. Real dots can be intermixed with the surrounding material. A uniform reduction of e₀ lowers the amplitude in proportion and leaves the crossing fixed, but an uneven composition also changes the shape of the source. Linear elasticity is itself strained by a 7 % misfit, and its error is not sized here. Of the effects computed, anisotropy changes the amplitude most, and the neighbours move the crossing most, by about 5 nm. For this example, √2 h is a sound estimate of the scale on which the elastic bias reverses, but not a nanometre-accurate design rule. Where new dots actually form also depends on surface diffusion, growth rate and surface shape, which this elastic calculation does not contain. The numerical output below lists most of the values used.

Numbers as computed

```
input C11, C12, C44 = 120, 55, 60 GPa
input misfit strain = 7.0 %
input lens base radius, height = 10.0, 5.0 nm
input centroid depth h = 20.0 nm
Voigt bulk, shear modulus = 76.67, 49.00 GPa
Voigt Poisson ratio = 0.2366
dot volume V = 850.8 nm^3
infinite-body strength C = 7.677 nm^3
surface strength A = 23.443 nm^3
surface rise above dot = 0.0586 nm
surface dilatation at r = 0 nm: 0.5861 %
surface dilatation at r = 10 nm: 0.2936 %
surface dilatation at r = 20 nm: 0.0518 %
surface dilatation at r = 30 nm: -0.0038 %
surface dilatation at r = 40 nm: -0.0105 %
surface dilatation at r = 60 nm: -0.0065 %
crossing for h = 20 nm: 28.284 nm, ratio r/h = 1.414214
crossing for h = 35 nm: 49.497 nm, ratio r/h = 1.414214
radial strain alone changes sign at 14.142 nm
most negative dilatation at r/h = 2.0000
minimum over central dilatation = -0.01789
layer energy change above dot = -8.20 %
layer energy change at r = 2h = 0.151 %
finite lens: crossing = 29.55 nm
finite lens: central dilatation = 0.4809 %
lens shift ratio for fourfold size = 15.86
Fourier check near isotropy, error / centre = 2.3e-04
anisotropy ratio 2 C44/(C11-C12) = 1.846
cubic: crossing along [100] = 24.12 nm
cubic: crossing along [110] = 27.09 nm
cubic: crossing of azimuthal mean = 25.74 nm
cubic: central dilatation = 0.2775 %
cubic: dilatation at r = 2h along [100] = -0.0169 %
cubic: dilatation at r = 2h along [110] = -0.0318 %
array period = 100 nm
array: crossing along axis = 23.60 nm
input dot bulk modulus = 58 GPa
softer dot: amplitude factor (sphere) = 0.871
```
